# The atomic charge gap of a degenerate t2g shell: test program

```python
"""
Atomic charge gap of a degenerate t2g shell with Kanamori interactions.
Result under test, for J > 0 and U' = U - 2J:
    gap(N) = E(N+1) + E(N-1) - 2 E(N)
    gap = U - 3J for N = 1, 2, 4, 5   and   gap = U + 2J for N = 3.
U: intra-orbital repulsion, U': inter-orbital repulsion, J: Hund exchange,
E(N): lowest energy with N electrons, S and L: total spin and the effective
orbital angular momentum of the three orbitals. Energies are in eV.
A five-orbital d shell with Slater integrals F0, F2, F4 and cubic splitting
10Dq shows what the t2g model leaves out.
"""
import itertools
import numpy as np
import scipy.sparse as sp
from scipy.constants import k as k_boltzmann, e as e_charge


def annihilators(n_modes):
    """Jordan-Wigner annihilation operators; mode = 2*orbital + spin."""
    lower = sp.csr_matrix(np.array([[0.0, 1.0], [0.0, 0.0]]))
    sign = sp.csr_matrix(np.diag([1.0, -1.0]))
    ops = []
    for mode in range(n_modes):
        op = sp.identity(1, format="csr")
        for j in range(n_modes):
            factor = sign if j < mode else lower if j == mode else sp.identity(2)
            op = sp.kron(op, factor, format="csr")
        ops.append(op)
    return ops


class Shell:
    """Fock space of a shell with its one-body and spin operators."""

    def __init__(self, n_orb):
        self.n_orb = n_orb
        self.c = annihilators(2 * n_orb)
        self.cd = [op.T.tocsr() for op in self.c]
        self.hop = [[sum(self.cd[2*a+s] @ self.c[2*b+s] for s in (0, 1))
                     for b in range(n_orb)] for a in range(n_orb)]
        number = sum(self.hop[a][a] for a in range(n_orb))
        self.count = np.rint(number.diagonal()).astype(int)
        s_plus = sum(self.cd[2*a] @ self.c[2*a+1] for a in range(n_orb))
        s_z = sum(0.5 * (self.cd[2*a] @ self.c[2*a]
                         - self.cd[2*a+1] @ self.c[2*a+1])
                  for a in range(n_orb))
        self.sz = s_z.diagonal()
        self.spin2 = (s_plus @ s_plus.T + s_z @ s_z - s_z).tocsr()

    def block(self, op, n):
        idx = np.flatnonzero(self.count == n)
        return op.tocsr()[idx][:, idx].toarray()

    def ground(self, ham, n):
        return np.linalg.eigvalsh(self.block(ham, n))[0]

    def gaps(self, ham, fillings):
        e = {n: self.ground(ham, n)
             for n in range(min(fillings) - 1, max(fillings) + 2)}
        return np.array([e[n+1] + e[n-1] - 2*e[n] for n in fillings])


def quantum_number(square):
    """Solve x(x+1) = square."""
    return (-1 + np.sqrt(1 + 4 * max(square, 0.0))) / 2


t2g = Shell(3)
levi = np.zeros((3, 3, 3))
for i, j, k in itertools.permutations(range(3)):
    levi[i, j, k] = np.linalg.det(np.eye(3)[[i, j, k]])
L_ops = [sum(-1j * levi[q, a, b] * t2g.hop[a][b]
             for a in range(3) for b in range(3) if a != b) for q in range(3)]
L2 = sum(op @ op for op in L_ops).tocsr()


def kanamori(U, J):
    """The five interaction terms, written out from their definition."""
    c, cd = t2g.c, t2g.cd
    dens = [cd[i] @ c[i] for i in range(6)]
    ham = sp.csr_matrix((64, 64))
    Up = U - 2*J
    for m in range(3):
        ham = ham + U * dens[2*m] @ dens[2*m+1]
        for p in range(3):
            if p == m:
                continue
            ham = ham + Up * dens[2*m] @ dens[2*p+1]
            if m < p:
                for s in (0, 1):
                    ham = ham + (Up - J) * dens[2*m+s] @ dens[2*p+s]
            ham = ham - J * cd[2*m] @ c[2*m+1] @ cd[2*p+1] @ c[2*p]
            ham = ham + J * cd[2*m] @ cd[2*m+1] @ c[2*p+1] @ c[2*p]
    return ham.tocsr()


def density_density_gaps(U, J):
    """Gaps without spin flip and pair hopping, by listing occupations."""
    best = {}
    for occ in itertools.product((0, 1), repeat=6):
        energy = 0.0
        for i, j in itertools.combinations(np.flatnonzero(occ), 2):
            same_orbital, same_spin = i//2 == j//2, i % 2 == j % 2
            energy += U if same_orbital else U - 2*J - (J if same_spin else 0)
        n = sum(occ)
        best[n] = min(best.get(n, np.inf), energy)
    return np.array([best[n+1] + best[n-1] - 2*best[n] for n in range(1, 6)])


# Operator identity and gap formulas on several parameter sets.
N_op = sp.diags(t2g.count.astype(float))
for U, J in [(5.0, 0.6), (3.0, 0.3), (2.7, 0.81), (4.1, -0.37)]:
    ham = kanamori(U, J)
    compact = ((U - 3*J) * N_op @ (N_op - sp.identity(64)) / 2
               + 2.5*J*N_op - 2*J*t2g.spin2 - 0.5*J*L2)
    assert np.abs((ham - compact).toarray()).max() < 1e-11
    found = t2g.gaps(ham, range(1, 6))
    if J > 0:
        expected = [U-3*J, U-3*J, U+2*J, U-3*J, U-3*J]
        assert np.allclose(found, expected, atol=1e-10)
        assert np.allclose(density_density_gaps(U, J), expected, atol=1e-10)
    else:
        assert np.allclose(found[:3], [U+2*J, U-8*J, U+2*J], atol=1e-10)


def angular_tensors():
    """Double angular integrals of d-orbital products with P_k, k = 0, 2, 4."""
    z, wz = np.polynomial.legendre.leggauss(8)
    phi = 2*np.pi*np.arange(12)/12
    zz, pp = np.meshgrid(z, phi, indexing="ij")
    weight = np.repeat(wz, 12) * 2*np.pi/12
    zz, pp = zz.ravel(), pp.ravel()
    x, y = np.sqrt(1-zz**2)*np.cos(pp), np.sqrt(1-zz**2)*np.sin(pp)
    norm = np.sqrt(15/(4*np.pi))
    orb = np.array([norm*y*zz, norm*zz*x, norm*x*y, norm*(x*x-y*y)/2,
                    np.sqrt(5/(16*np.pi))*(3*zz**2-1)])
    pair = np.einsum("ag,bg,g->abg", orb, orb, weight).reshape(25, -1)
    cosine = np.outer(x, x) + np.outer(y, y) + np.outer(zz, zz)
    result = []
    for order in (0, 2, 4):
        kernel = np.polynomial.legendre.Legendre.basis(order)(cosine)
        result.append((pair @ kernel @ pair.T).reshape(5, 5, 5, 5))
    return result


A0, A2, A4 = angular_tensors()
F4_OVER_F2 = 0.625
dshell = Shell(5)
N_eg = (dshell.hop[3][3] + dshell.hop[4][4]).tocsr()


def slater_tensor(U, J):
    """Slater integrals that give the chosen t2g values of U and J."""
    F2 = J / (A2[0, 1, 0, 1] + F4_OVER_F2*A4[0, 1, 0, 1])
    F4 = F4_OVER_F2*F2
    F0 = U - F2*A2[0, 0, 0, 0] - F4*A4[0, 0, 0, 0]
    return (F0, F2, F4), F0*A0 + F2*A2 + F4*A4


def full_coulomb(V):
    ham = sp.csr_matrix((1024, 1024))
    for a in range(5):
        for b in range(5):
            partner = sp.csr_matrix((1024, 1024))
            for c, d in itertools.product(range(5), repeat=2):
                if abs(V[a, b, c, d]) > 1e-12:
                    partner = partner + V[a, b, c, d]*dshell.hop[c][d]
            ham = ham + 0.5*dshell.hop[a][b] @ partner
            ham = ham - 0.5*sum(V[a, q, q, b] for q in range(5))*dshell.hop[a][b]
    return ham.tocsr()


def full_shell_study(U, J, ten_dq):
    slater, V = slater_tensor(U, J)
    one = np.eye(3)
    kan = ((U-2*J)*np.einsum("ab,cd->abcd", one, one)
           + J*np.einsum("ac,bd->abcd", one, one)
           + J*np.einsum("ad,bc->abcd", one, one))
    assert np.allclose(V[:3, :3, :3, :3], kan, atol=1e-10)
    coul = full_coulomb(V)
    # Very high eg levels must bring back the t2g result.
    far = dshell.gaps(coul + 1e4*N_eg, (1, 2, 3))
    assert np.allclose(far, [U-3*J, U-3*J, U+2*J], atol=2e-3)
    # Energy of three t2g electrons plus one parallel eg electron.
    K = sum(V[4, 4, m, m] - V[4, m, 4, m] for m in range(3))
    idx = np.flatnonzero((dshell.count == 4) & (np.abs(dshell.sz-2) < 1e-9))
    high = (coul + ten_dq*N_eg).tocsr()[idx][:, idx].toarray()
    e_high = np.linalg.eigvalsh(high)[0]
    assert abs(e_high - (3*(U-3*J) + ten_dq + K)) < 1e-9
    first_order = 3*U - 4*J - K
    h4, n4, s4 = (dshell.block(op, 4) for op in (coul, N_eg, dshell.spin2))

    def spin_of_d4(split):
        vec = np.linalg.eigh(h4 + split*n4)[1][:, 0]
        return quantum_number(vec @ s4 @ vec)

    low, up = 0.1*J, 20*J
    assert abs(spin_of_d4(low)-2) < 1e-5 and abs(spin_of_d4(up)-1) < 1e-5
    for _ in range(24):
        mid = (low+up)/2
        if spin_of_d4(mid) > 1.5:
            low = mid
        else:
            up = mid
    crossing = (low+up)/2
    assert crossing < first_order      # mixing lowers only the paired state
    gaps = dshell.gaps(coul + ten_dq*N_eg, (1, 2, 3))
    return slater, K, first_order, crossing, spin_of_d4(ten_dq), gaps


# Worked example: round, rough parameters of an early 3d oxide.
U, J, ten_dq = 5.0, 0.6, 1.8
tetragonal, zeta, bandwidth, ligand, temperature = 0.2, 0.03, 2.0, 5.0, 300.0
ham = kanamori(U, J)
print(f"Inputs: U = {U:.2f} eV, J = {J:.2f} eV, U' = {U-2*J:.2f} eV")
for n in range(7):
    values, vectors = np.linalg.eigh(t2g.block(ham, n))
    v = vectors[:, 0]
    spin = quantum_number(np.real(v.conj() @ t2g.block(t2g.spin2, n) @ v))
    orbital = quantum_number(np.real(v.conj() @ t2g.block(L2, n) @ v))
    print(f"t2g N={n}: E = {values[0]+0.0:.3f} eV, S = {spin:.1f}, L = {orbital:.1f}")
base = t2g.gaps(ham, range(1, 6))
for n, gap in enumerate(base, 1):
    print(f"t2g charge gap d{n}: {gap:.3f} eV")
print(f"Extra gap of d3 over d2: {base[2]-base[1]:.3f} eV = "
      f"{(base[2]-base[1])/J:.2f} J")
negative = t2g.gaps(kanamori(U, -J), (1, 2, 3))
print("Gaps for J = -0.6 eV, d1 d2 d3: "
      + ", ".join(f"{g:.3f}" for g in negative) + " eV")

for label, u, j, dq in [("3d-like", U, J, ten_dq), ("4d-like", 3.0, 0.3, 3.5)]:
    slater, K, first, cross, spin4, gaps = full_shell_study(u, j, dq)
    print(f"{label} full d shell: U = {u:.2f}, J = {j:.2f}, 10Dq = {dq:.2f} eV")
    print(f"  F0, F2, F4 = {slater[0]:.3f}, {slater[1]:.3f}, {slater[2]:.3f} eV")
    print(f"  K of parallel eg electron = {K:.3f} eV")
    print(f"  10Dq at d4 spin crossing, no mixing: {first:.3f} eV")
    print(f"  10Dq at d4 spin crossing, diagonalized: {cross:.3f} eV")
    print(f"  spin of d4 ground state at this 10Dq: {spin4:.1f}")
    model = np.array([u-3*j, u-3*j, u+2*j])
    for n in range(3):
        print(f"  d{n+1} gap: full {gaps[n]:.3f} eV, t2g model {model[n]:.3f} eV, "
              f"change {gaps[n]-model[n]:+.3f} eV")

# Orbital order yz, zx, xy: the true l in t2g is minus the p-like one.
distorted = t2g.gaps(ham - tetragonal*t2g.hop[2][2], (1, 2, 3))
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]])]
spin_orbit = sp.csr_matrix((64, 64), dtype=complex)
for q, a, b in itertools.permutations(range(3)):
    for s, r in itertools.product((0, 1), repeat=2):
        amplitude = -zeta*(-1j*levi[q, a, b])*pauli[q][s, r]/2
        if amplitude != 0:
            spin_orbit = spin_orbit + amplitude*t2g.cd[2*a+s] @ t2g.c[2*b+r]
assert abs(t2g.ground(spin_orbit, 1) + zeta/2) < 1e-12
coupled = t2g.gaps(ham + spin_orbit, (1, 2, 3))
print(f"Neglected terms, tested without eg levels: xy lowered by {tetragonal:.2f} eV, "
      f"spin-orbit constant {zeta:.3f} eV")
for n in range(3):
    print(f"  d{n+1} gap change: distortion {distorted[n]-base[n]:+.3f} eV, "
          f"spin-orbit {coupled[n]-base[n]:+.4f} eV")
print(f"Bandwidth (rough input): {bandwidth:.2f} eV")
print("Gap without eg levels minus bandwidth, d1 d2 d3: "
      + ", ".join(f"{g-bandwidth:.2f}" for g in base[:3]) + " eV")
print(f"Ligand charge-transfer energy (rough input): {ligand:.2f} eV")
print("t2g gap minus charge-transfer energy, d1 d2 d3: "
      + ", ".join(f"{g-ligand:+.2f}" for g in base[:3]) + " eV")
print(f"Thermal energy at {temperature:.0f} K: "
      f"{k_boltzmann*temperature/e_charge:.4f} eV")
for n, multiple in ((2, 2), (3, 3)):
    levels = np.linalg.eigvalsh(t2g.block(ham, n))
    excitation = levels[levels > levels[0] + 1e-8][0] - levels[0]
    assert abs(excitation - multiple*J) < 1e-10
    print(f"Without eg levels, lowest multiplet excitation of d{n}: {excitation:.3f} eV")
print("checks complete")
```

Output:

```
Inputs: U = 5.00 eV, J = 0.60 eV, U' = 3.80 eV
t2g N=0: E = 0.000 eV, S = 0.0, L = 0.0
t2g N=1: E = 0.000 eV, S = 0.5, L = 1.0
t2g N=2: E = 3.200 eV, S = 1.0, L = 1.0
t2g N=3: E = 9.600 eV, S = 1.5, L = 0.0
t2g N=4: E = 22.200 eV, S = 1.0, L = 1.0
t2g N=5: E = 38.000 eV, S = 0.5, L = 1.0
t2g N=6: E = 57.000 eV, S = 0.0, L = 0.0
t2g charge gap d1: 3.200 eV
t2g charge gap d2: 3.200 eV
t2g charge gap d3: 6.200 eV
t2g charge gap d4: 3.200 eV
t2g charge gap d5: 3.200 eV
Extra gap of d3 over d2: 3.000 eV = 5.00 J
Gaps for J = -0.6 eV, d1 d2 d3: 3.800, 9.800, 3.800 eV
3d-like full d shell: U = 5.00, J = 0.60, 10Dq = 1.80 eV
  F0, F2, F4 = 4.111, 6.699, 4.187 eV
  K of parallel eg electron = 10.403 eV
  10Dq at d4 spin crossing, no mixing: 2.197 eV
  10Dq at d4 spin crossing, diagonalized: 2.053 eV
  spin of d4 ground state at this 10Dq: 2.0
  d1 gap: full 3.094 eV, t2g model 3.200 eV, change -0.106 eV
  d2 gap: full 3.412 eV, t2g model 3.200 eV, change +0.212 eV
  d3 gap: full 5.697 eV, t2g model 6.200 eV, change -0.503 eV
4d-like full d shell: U = 3.00, J = 0.30, 10Dq = 3.50 eV
  F0, F2, F4 = 2.556, 3.349, 2.093 eV
  K of parallel eg electron = 6.702 eV
  10Dq at d4 spin crossing, no mixing: 1.098 eV
  10Dq at d4 spin crossing, diagonalized: 1.026 eV
  spin of d4 ground state at this 10Dq: 1.0
  d1 gap: full 2.082 eV, t2g model 2.100 eV, change -0.018 eV
  d2 gap: full 2.137 eV, t2g model 2.100 eV, change +0.037 eV
  d3 gap: full 3.553 eV, t2g model 3.600 eV, change -0.047 eV
Neglected terms, tested without eg levels: xy lowered by 0.20 eV, spin-orbit constant 0.030 eV
  d1 gap change: distortion +0.200 eV, spin-orbit +0.0146 eV
  d2 gap change: distortion +0.000 eV, spin-orbit +0.0154 eV
  d3 gap change: distortion -0.200 eV, spin-orbit -0.0454 eV
Bandwidth (rough input): 2.00 eV
Gap without eg levels minus bandwidth, d1 d2 d3: 1.20, 1.20, 4.20 eV
Ligand charge-transfer energy (rough input): 5.00 eV
t2g gap minus charge-transfer energy, d1 d2 d3: -1.80, -1.80, +1.20 eV
Thermal energy at 300 K: 0.0259 eV
Without eg levels, lowest multiplet excitation of d2: 1.200 eV
Without eg levels, lowest multiplet excitation of d3: 1.800 eV
checks complete
```
